## Problem: boron monolayer under a spin-on glass cap

**Setting.** A boron monolayer lies between a silicon wafer and a spin-on glass cap that is initially free of boron. During an isothermal anneal, boron enters both sides. Boron that reaches the outer cap face leaves the stack.

**Given**

| Quantity | Symbol | Value |
|---|---|---|
| Sheet dose | $Q$ | 10¹⁴ cm⁻² |
| Cap thickness | $H$ | 20 nm |
| Short anneal | $t_1$ | 60 s |
| Long anneal | $t_2$ | 14400 s |
| Target silicon dose | $N^*$ | 10¹³ cm⁻² |

**Assumed model parameters at the anneal temperature**

| Quantity | Symbol | Value |
|---|---|---|
| Diffusivity in silicon | $D_\mathrm{Si}$ | 2 × 10⁻¹⁴ cm²/s |
| Diffusivity in the cap | $D_\mathrm{cap}$ | 5 × 10⁻¹⁵ cm²/s |
| Segregation ratio $C_\mathrm{Si}/C_\mathrm{cap}$ at the interface | $m$ | 0.4 |

**Find**

1. The dose on each side, and both interface concentrations, at $t_1$.
2. The late-time law for the silicon dose.
3. The doses in silicon, in the cap and lost at $t_2$.
4. The time at which the silicon dose has fallen to $N^*$.

**Model premises**

- Diffusion is one-dimensional, with constant diffusivities.
- Silicon fills $x>0$ and is semi-infinite. The cap fills $0<y<H$, with $y$ measured from the interface outwards.
- At $t=0$ all boron sits in a sheet of zero thickness at the interface. For $t>0$ the interface stores none.
- For $t>0$, $C_\mathrm{Si}(0,t)=m\,C_\mathrm{cap}(0,t)$.
- The outer face is absorbing: $C_\mathrm{cap}(H,t)=0$.

All numerical results below are results of this model.

## Solution

### 1. First split

First treat the cap as semi-infinite too. Try a half-Gaussian on each side:

$$C_\mathrm{Si}=\frac{N_\mathrm{Si}}{\sqrt{\pi D_\mathrm{Si}t}}\,e^{-x^2/4D_\mathrm{Si}t},\qquad
C_\mathrm{cap}=\frac{N_\mathrm{cap}}{\sqrt{\pi D_\mathrm{cap}t}}\,e^{-y^2/4D_\mathrm{cap}t}.$$

- Each satisfies its diffusion equation.
- Each integrates over its half-space to the constant dose $N_\mathrm{Si}$ or $N_\mathrm{cap}$.
- Each has zero slope at the interface, so no flux crosses there for $t>0$.

Segregation at the interface requires

$$\frac{N_\mathrm{Si}}{\sqrt{D_\mathrm{Si}}}=\frac{m\,N_\mathrm{cap}}{\sqrt{D_\mathrm{cap}}}
\;\Rightarrow\;
\frac{N_\mathrm{Si}}{N_\mathrm{cap}}=b,\qquad b=m\sqrt{\frac{D_\mathrm{Si}}{D_\mathrm{cap}}}.$$

With $N_\mathrm{Si}+N_\mathrm{cap}=Q$,

$$\boxed{N_\mathrm{Si}=\frac{b}{1+b}\,Q,\qquad N_\mathrm{cap}=\frac{1}{1+b}\,Q}$$

**Numbers.** The units of the diffusivities cancel in $b$:

- $b$ = 0.800
- $N_\mathrm{Si}$ = 4.44 × 10¹³ cm⁻², a fraction 0.444 of $Q$
- $N_\mathrm{cap}$ = 5.56 × 10¹³ cm⁻²

At $t_1$ the lengths that divide the doses are

- $\sqrt{\pi D_\mathrm{Si}t_1}$ = 1.94 × 10⁻⁶ cm
- $\sqrt{\pi D_\mathrm{cap}t_1}$ = 9.71 × 10⁻⁷ cm

Dose over length, cm⁻²/cm = cm⁻³, gives the interface concentrations:

- $C_\mathrm{Si}(0,t_1)$ = 2.29 × 10¹⁹ cm⁻³
- $C_\mathrm{cap}(0,t_1)$ = 5.72 × 10¹⁹ cm⁻³

Their ratio is $m$, as required. Section 2 adds the effect of the outer face at $t_1$.

### 2. Finite cap with an absorbing face

**Laplace transform.** Let $s$ be the transform variable and $z=H\sqrt{s/D_\mathrm{cap}}$. The solutions that obey the far condition, the absorbing condition and segregation are

$$\hat C_\mathrm{Si}=a\,e^{-x\sqrt{s/D_\mathrm{Si}}},\qquad
\hat C_\mathrm{cap}=\frac{a}{m}\,\frac{\sinh[z(1-y/H)]}{\sinh z}.$$

The initial sheet supplies the two fluxes leaving the interface, so their transforms add up to $Q$:

$$a\sqrt{sD_\mathrm{Si}}+\frac{a}{m}\sqrt{sD_\mathrm{cap}}\coth z=Q.$$

Solve for $a$, then integrate each profile over its region:

$$\hat N_\mathrm{Si}=\frac{Q}{s}\,\frac{b\sinh z}{\cosh z+b\sinh z},\qquad
\hat N_\mathrm{cap}=\frac{Q}{s}\,\frac{\cosh z-1}{\cosh z+b\sinh z}.$$

**Series in reflections.** Put $r=(b-1)/(b+1)$. Expanding in powers of $e^{-2z}$ gives

$$\hat N_\mathrm{Si}=\frac{Q}{s}\frac{b}{1+b}\left[1-\frac{2}{1+b}\sum_{n=1}^{\infty}r^{\,n-1}e^{-2nz}\right].$$

The transform pair $e^{-k\sqrt s}/s\leftrightarrow\operatorname{erfc}(k/2\sqrt t)$, with $k=2nH/\sqrt{D_\mathrm{cap}}$, yields

$$\frac{N_\mathrm{Si}}{Q}=\frac{b}{1+b}\left[1-\frac{2}{1+b}\sum_{n=1}^{\infty}r^{\,n-1}\operatorname{erfc}\frac{n}{\sqrt\tau}\right],\qquad \tau=\frac{D_\mathrm{cap}t}{H^2}.$$

The leading 1 is the first split. The sum is the effect of the outer face. The same expansion for the cap gives

$$\frac{N_\mathrm{cap}}{Q}=\frac{1}{1+b}\sum_{n=1}^{\infty}r^{\,n-1}\left[\operatorname{erfc}\frac{n-1}{\sqrt\tau}-2\operatorname{erfc}\frac{n-\frac12}{\sqrt\tau}+\operatorname{erfc}\frac{n}{\sqrt\tau}\right].$$

The interface concentration follows from $a=\sqrt{s/D_\mathrm{Si}}\,\hat N_\mathrm{Si}$ and the pair $e^{-k\sqrt s}/\sqrt s\leftrightarrow e^{-k^2/4t}/\sqrt{\pi t}$:

$$C_\mathrm{Si}(0,t)=\frac{b}{1+b}\,\frac{Q}{\sqrt{\pi D_\mathrm{Si}t}}\left[1-\frac{2}{1+b}\sum_{n=1}^{\infty}r^{\,n-1}e^{-n^2/\tau}\right],\qquad C_\mathrm{cap}(0,t)=\frac{C_\mathrm{Si}(0,t)}{m}.$$

**Outer face at $t_1$.** With $H$ = 2.00 × 10⁻⁶ cm, $\tau_1$ = 0.0750. The sum with its prefactor lowers the silicon dose by the fraction 2.7 × 10⁻⁷, which is below one part in a million. Both interface concentrations are lowered by the fraction 1.8 × 10⁻⁶, which is below one part in $10^5$. The silicon dose and the interface concentrations of section 1 therefore hold at $t_1$ to this accuracy.

The cap dose is lowered by the fraction 0.020, which has left through the outer face. The cap holds $N_\mathrm{cap}(t_1)$ = 5.45 × 10¹³ cm⁻².

**Integral for late times.** Let $p=sH^2/D_\mathrm{cap}=z^2$, with the cut of $\sqrt p$ along the negative real axis. For $\operatorname{Re}z\ge0$,

$$|\cosh z+b\sinh z|\ge \min(1,b)\,e^{\operatorname{Re}z}.$$

Hence there are no poles, and $s\hat N/Q$ is bounded on both sides. The inversion contour can be closed around the cut. There $z=\pm iu$, and the two edges combine to

$$\frac{N_\mathrm{Si}}{Q}=\frac{2b}{\pi}\int_0^\infty e^{-u^2\tau}\,\frac{\sin u\cos u}{u\,(\cos^2u+b^2\sin^2u)}\,du,$$

$$\frac{N_\mathrm{cap}}{Q}=\frac{2b}{\pi}\int_0^\infty e^{-u^2\tau}\,\frac{(1-\cos u)\sin u}{u\,(\cos^2u+b^2\sin^2u)}\,du.$$

For large $\tau$ the exponential selects small $u$. The factors that multiply it expand as

$$1+\left(\tfrac13-b^2\right)u^2+\dots\quad\text{(silicon)},\qquad \tfrac12u^2+\dots\quad\text{(cap)}.$$

The Gaussian integrals $\int_0^\infty e^{-u^2\tau}du=\tfrac12\sqrt{\pi/\tau}$ and $\int_0^\infty u^2e^{-u^2\tau}du=\tfrac14\sqrt{\pi}\,\tau^{-3/2}$ give

$$\frac{N_\mathrm{Si}}{Q}=\frac{b}{\sqrt{\pi\tau}}\left[1+\frac{\tfrac13-b^2}{2\tau}+\dots\right],\qquad
\frac{N_\mathrm{cap}}{Q}\simeq\frac{b}{4\sqrt\pi\,\tau^{3/2}}.$$

Restore $b$ and $\tau$ in the leading silicon term:

$$\boxed{N_\mathrm{Si}(t)\simeq\frac{Q\,m\,H\sqrt{D_\mathrm{Si}}}{D_\mathrm{cap}\sqrt{\pi t}}}$$

- Units: $H\sqrt{D_\mathrm{Si}}/(D_\mathrm{cap}\sqrt t)$ is cm·(cm s⁻¹ᐟ²)/(cm² s⁻¹·s¹ᐟ²) = 1, so the result has the unit of $Q$.
- Condition: $\tau\gg1$ and $\tau\gg b^2$, so that the correction is small.
- Cap to silicon: the ratio of the leading terms is $N_\mathrm{cap}/N_\mathrm{Si}\simeq1/(4\tau)$. At late times the remaining boron sits mainly in silicon.

### 3. Dose balance after the long anneal

$$\tau_2=\frac{D_\mathrm{cap}t_2}{H^2}$$

Insert $D_\mathrm{cap}$ = 5 × 10⁻¹⁵ cm²/s, $t_2$ = 14400 s and $H^2$ = 4.00 × 10⁻¹² cm². The units cancel, and $\tau_2$ = 18. For comparison, $b^2$ = 0.640.

The lost dose follows from conservation, $N_\mathrm{out}=Q-N_\mathrm{Si}-N_\mathrm{cap}$.

| Dose at $t_2$ | Leading late terms, cm⁻² | Full integrals, cm⁻² |
|---|---|---|
| Silicon | 1.06 × 10¹³ | 1.05 × 10¹³ |
| Cap | 1.48 × 10¹¹ | 1.49 × 10¹¹ |
| Lost | 8.92 × 10¹³ | 8.93 × 10¹³ |

The late law overestimates the silicon dose by 0.88 %. The sign agrees with the correction term, because here $b^2>\tfrac13$.

Silicon keeps the fraction 0.105 of $Q$ at $t_2$, against 0.444 after the first split. The difference has returned through the interface into the cap.

### 4. Time to reach the target dose

Set the late law equal to $N^*$ and solve for $t$:

$$t^*=\frac{D_\mathrm{Si}}{\pi}\left(\frac{mHQ}{D_\mathrm{cap}N^*}\right)^2.$$

**Numbers**

- $Q/N^*$ = 10
- $mHQ/(D_\mathrm{cap}N^*)$ = 1.60 × 10⁹ s/cm
- Squared and multiplied by $D_\mathrm{Si}/\pi$, the unit is (cm²/s)(s²/cm²) = s
- $t^*$ = 1.63 × 10⁴ s

**Check.** Solving the full series for $N_\mathrm{Si}=N^*$ gives 1.60 × 10⁴ s. The late law gives a time that is longer by 1.6 %.

**Consequences for cap thickness**

- The first split does not contain $H$. A thicker cap leaves it unchanged and prolongs its validity as $H^2$.
- The late silicon dose at fixed time is proportional to $H$.
- The time $t^*$ is proportional to $H^2$. Within the late regime, doubling the cap thickness quadruples the time to reach $N^*$.

### Results

| Quantity | Value |
|---|---|
| Silicon dose at $t_1$ | 4.44 × 10¹³ cm⁻² |
| Cap dose at $t_1$ | 5.45 × 10¹³ cm⁻² |
| Silicon interface concentration at $t_1$ | 2.29 × 10¹⁹ cm⁻³ |
| Cap interface concentration at $t_1$ | 5.72 × 10¹⁹ cm⁻³ |
| Silicon dose at $t_2$, late law | 1.06 × 10¹³ cm⁻² |
| Time to reach $N^*$, late law | 1.63 × 10⁴ s |